**Voltage probe on a uniform chain: numerical test of the effective transmission**

The program tests that a zero-current probe of broadening G on one site of a chain with hopping t gives the band-centre transmission T_eff = 4t/(4t+G). L and R are the two ends, P is the probe, and T_ab is the transmission between terminals a and b. Wave matching in a junction of three chains is asserted to conserve flux and to reproduce T_LR, T_LP, T_eff and the midpoint probe potential for five values of G. Numerical decimation of the half chains is asserted to agree at the band centre and to follow 2v/(2v+G) at four other energies, where v = sqrt(4t² − E²). Further assertions compare the graphene bands computed from bond vectors with those of the alternating chain, and check the formulas for thermal averaging, a level shift and oblique incidence. For t = 2.7 eV and G = 0.3 eV the output gives T_eff = 0.973, of which 0.947 is direct transmission, and an added resistance of about 0.36 kΩ per spin-degenerate mode. Among the neglected effects that the program sizes, incidence at about 60 degrees is the largest and lowers T_eff by 0.027.

## Numerical check

```python
"""
Result under test: a uniform chain (hopping t) with a zero-current voltage
probe of broadening G on one site has, at the band centre, the effective
transmission T_eff = 4 t / (4 t + G).

Symbols: L, R = left and right half chains, P = probe; T_ab = transmission
between terminals a and b; the probe self-energy is -i G/2 on one site.
Energies are in eV. Terminal order in all matrices: L, R, P.
Example: normal-incidence mode of graphene, whose atomic columns form the chain.
"""
import numpy as np
from scipy import constants as const

t = 2.7             # hopping, rough value for graphene
G = 0.3             # probe broadening, strongly coupled metal line
bias = 0.010        # volt
temperature = 300.0
doping = 0.2        # Fermi energy measured from the Dirac point
t_second = 0.1      # second-neighbour hopping, rough value
level_shift = 0.3   # shift of the probed site
angle = np.radians(60.0)


def float_probe(T):
    """Solve zero probe current for mu_L = 1, mu_R = 0; return T_eff, mu_P."""
    laplacian = np.diag(T.sum(axis=1)) - T
    if T[2, 0] + T[2, 1] > 0:
        mu_probe = -laplacian[2, 0] / laplacian[2, 2]
    else:
        mu_probe = 0.5
    currents = laplacian @ np.array([1.0, 0.0, mu_probe])
    assert abs(currents[0] + currents[1]) < 1e-10
    return currents[0], mu_probe


def wave_matching(broadening, probe_hop):
    """Three real chains meeting at one site, E = 0: flux probabilities."""
    hop = np.array([t, t, probe_hop])
    contact = np.array([t, t, np.sqrt(broadening * probe_hop / 2)])
    phase = np.exp(1j * np.pi / 2)
    velocity = 2 * hop
    prob = np.zeros((3, 3))
    for source in range(3):
        incoming = np.eye(3)[source]
        # unknowns: three outgoing amplitudes and the junction amplitude
        M = np.zeros((4, 4), complex)
        rhs = np.zeros(4, complex)
        for a in range(3):
            M[a, a] = hop[a]
            M[a, 3] = -contact[a]
            rhs[a] = -hop[a] * incoming[a]
            M[3, a] = contact[a] * phase
            rhs[3] -= contact[a] * incoming[a] / phase
        out = np.linalg.solve(M, rhs)[:3]
        prob[:, source] = abs(out) ** 2 * velocity / velocity[source]
    return prob


def surface_green(z, h00, forward, backward):
    """Surface Green function of a half-infinite chain of cells."""
    surface, bulk = h00.astype(complex), h00.astype(complex)
    a, b = forward.astype(complex), backward.astype(complex)
    for _ in range(80):
        g = np.linalg.inv(z * np.eye(2) - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surface = surface + agb
        bulk = bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
        if max(abs(a).max(), abs(b).max()) < 1e-14:
            break
    else:
        raise RuntimeError("decimation did not converge")
    return np.linalg.inv(z * np.eye(2) - surface)


def decimated(E, broadening, t2=t, second=0.0, shift=0.0):
    """Transmission matrix of the probed chain, two sites per cell."""
    z = E + 1e-8j * t
    h00 = np.array([[-second, -t], [-t, -second]])
    h01 = np.array([[second, 0.0], [-t2, second]])
    g_right = surface_green(z, h00, h01, h01.T)
    g_left = surface_green(z, h00, h01.T, h01)
    sig_left = h01.T @ g_left @ h01
    sig_right = h01 @ g_right @ h01.T
    sig_probe = np.diag([-0.5j * broadening, 0.0])
    sigmas = [sig_left, sig_right, sig_probe]
    centre = h00 + np.diag([shift, 0.0])
    g = np.linalg.inv(z * np.eye(2) - centre - sum(sigmas))
    gam = [1j * (s - s.conj().T) for s in sigmas]
    T = np.zeros((3, 3))
    for a in range(3):
        for b in range(3):
            if a != b:
                T[a, b] = np.trace(gam[a] @ g @ gam[b] @ g.conj().T).real
    return T


def t_eff_formula(broadening):
    return 4 * t / (4 * t + broadening)


# Band-centre result and its parts, from wave matching and from decimation
scan = []
for width in (0.0, G, t, 4 * t, 40 * t):
    P = wave_matching(width, 1.7 * t)
    assert np.allclose(P.sum(axis=0), 1.0, atol=1e-12)   # flux conserved
    T = P - np.diag(np.diag(P))
    effective, mu = float_probe(T)
    assert abs(effective - t_eff_formula(width)) < 1e-12
    assert abs(T[1, 0] - 16 * t**2 / (4 * t + width) ** 2) < 1e-12
    assert abs(T[2, 0] - 8 * t * width / (4 * t + width) ** 2) < 1e-12
    assert abs(mu - 0.5) < 1e-12
    # the decimation carries a small imaginary energy, hence 1e-6
    assert np.allclose(decimated(0.0, width), T, atol=1e-6)
    scan.append((width, T[1, 0], T[2, 0], effective))

# Off-centre law, and the half-chain self-energy behind it
for E in (-1.5 * t, -0.4 * t, 0.3 * t, 1.2 * t):
    v = np.sqrt(4 * t**2 - E**2)
    effective, _ = float_probe(decimated(E, t))
    assert abs(effective - 2 * v / (2 * v + t)) < 1e-6
    h_cell = np.array([[0.0, -t], [-t, 0.0]])
    h_next = np.array([[0.0, 0.0], [-t, 0.0]])
    g_end = surface_green(E + 1e-8j * t, h_cell, h_next, h_next.T)[0, 0]
    assert abs(t**2 * g_end - (E / 2 - 0.5j * v)) < 1e-6 * t

# Graphene columns: bands from bond vectors against the alternating chain
bond = 1.0
lattice = np.sqrt(3) * bond
bonds = np.array([[bond, 0], [-bond / 2, lattice / 2],
                  [-bond / 2, -lattice / 2]])
seconds = np.array([bonds[i] - bonds[j]
                    for i in range(3) for j in range(3) if i != j])
ky_dirac = 2 * np.pi / (3 * lattice)
for kx in np.linspace(-2, 2, 9):
    for ky in (ky_dirac, 0.8 * ky_dirac):
        k = np.array([kx, ky])
        f = -t * np.exp(1j * bonds @ k).sum()
        band = np.linalg.eigvalsh(np.array([[0, f], [np.conj(f), 0]]))[1]
        t2 = 2 * t * np.cos(ky * lattice / 2)
        kappa = 1.5 * bond * kx
        chain = np.sqrt(abs(t**2 + t2**2 + 2 * t * t2 * np.cos(kappa)))
        assert abs(band - chain) < 1e-10
        if ky == ky_dirac:
            assert abs(band - 2 * t * abs(np.cos(kappa / 2))) < 1e-10
            six = np.exp(1j * seconds @ k).sum().real
            assert abs(six - (-1 + 2 * np.cos(kappa))) < 1e-10

# Sizes of neglected effects, each against the same numerical baseline
T_example = decimated(0.0, G)
baseline, mu_example = float_probe(T_example)

kT = const.k * temperature / const.e
x = np.linspace(-15, 15, 121)
weight = 1 / (4 * np.cosh(x / 2) ** 2)
weight /= weight.sum()
T_thermal = sum(w * decimated(kT * xi, G) for w, xi in zip(weight, x))
change_thermal = float_probe(T_thermal)[0] - baseline
mean_E2 = np.pi**2 / 3 * kT**2
expected = -t_eff_formula(G) ** 2 * G / (4 * t) * mean_E2 / (8 * t**2)
assert abs(change_thermal - expected) < 2e-7

change_doping = float_probe(decimated(doping, G))[0] - baseline
T_sec = decimated(-3 * t_second, G, second=t_second)
change_second = float_probe(T_sec)[0] - baseline
eff_shift = float_probe(decimated(0.0, G, shift=level_shift))[0]
half = 2 * t + G / 2
assert abs(eff_shift - 2 * t * half / (half**2 + level_shift**2)) < 1e-6

t2_oblique = t - doping * np.sin(angle)
T_obl = decimated(doping, G, t2=t2_oblique)
eff_obl = float_probe(T_obl)[0]
cos_kappa = (doping**2 - t**2 - t2_oblique**2) / (2 * t * t2_oblique)
pi_rho = doping / (2 * t * t2_oblique * np.sqrt(1 - cos_kappa**2))
assert abs(T_obl[2, 0] - T_obl[2, 1]) < 1e-5
assert abs(eff_obl - 1 / (1 + pi_rho * G / 2)) < 1e-5

# Worked example in device units
quantum = 2 * const.e**2 / const.h
current = quantum * baseline * bias
direct = quantum * T_example[1, 0] * bias
via_probe = quantum * T_example[2, 0] * (1 - mu_example) * bias
assert abs(direct + via_probe - current) < 1e-6 * current
added = (1 / baseline - 1) / quantum
assert abs(added * quantum - G / (4 * t)) < 1e-6

print(f"hopping t = {t:.2f} eV")
print(f"probe broadening G = {G:.2f} eV")
print(f"G/(4t) = {G / (4 * t):.5f}")
print(f"direct transmission T_LR = {T_example[1, 0]:.5f}")
print(f"transmission into probe T_LP = {T_example[2, 0]:.5f}")
print(f"T_eff, numerical = {baseline:.5f}")
print(f"T_eff, 4t/(4t+G) = {t_eff_formula(G):.5f}")
print(f"bias = {bias * 1e3:.1f} mV")
print(f"probe voltage above R = {mu_example * bias * 1e3:.3f} mV")
print(f"resistance quantum h/(2e^2) = {1 / quantum:.1f} ohm")
print(f"total resistance of the mode = {1 / quantum / baseline:.1f} ohm")
print(f"resistance added by probe = {added:.1f} ohm")
print(f"total current = {current * 1e6:.4f} uA")
print(f"direct current = {direct * 1e6:.4f} uA")
print(f"current through probe = {via_probe * 1e6:.4f} uA")
print("scan by wave matching: G (eV), T_LR, T_LP, T_eff")
for row in scan:
    print(f"  {row[0]:7.2f}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.5f}")
print("neglected effects (change of T_eff, dimensionless):")
print(f"  temperature {temperature:.0f} K, kT = {kT * 1e3:.2f} meV:"
      f" {change_thermal:.1e}")
print(f"  doping {doping:.2f} eV, equal hoppings: {change_doping:.1e}")
print(f"  second-neighbour hopping {t_second:.2f} eV:"
      f" {change_second:.0e}")
print(f"  level shift {level_shift:.2f} eV: {eff_shift - baseline:.1e}")
print(f"  incidence at about {np.degrees(angle):.0f} degrees, {doping:.2f} eV:"
      f" {eff_obl - baseline:.1e}")
print(f"second hopping t2 at that angle = {t2_oblique:.4f} eV")
print(f"T_eff at that angle = {eff_obl:.5f}")
print("every check passed")
```

Output:

```
hopping t = 2.70 eV
probe broadening G = 0.30 eV
G/(4t) = 0.02778
direct transmission T_LR = 0.94668
transmission into probe T_LP = 0.05259
T_eff, numerical = 0.97297
T_eff, 4t/(4t+G) = 0.97297
bias = 10.0 mV
probe voltage above R = 5.000 mV
resistance quantum h/(2e^2) = 12906.4 ohm
total resistance of the mode = 13264.9 ohm
resistance added by probe = 358.5 ohm
total current = 0.7539 uA
direct current = 0.7335 uA
current through probe = 0.0204 uA
scan by wave matching: G (eV), T_LR, T_LP, T_eff
     0.00  1.00000  0.00000  1.00000
     0.30  0.94668  0.05259  0.97297
     2.70  0.64000  0.32000  0.80000
    10.80  0.25000  0.50000  0.50000
   108.00  0.00826  0.16529  0.09091
neglected effects (change of T_eff, dimensionless):
  temperature 300 K, kT = 25.85 meV: -9.9e-07
  doping 0.20 eV, equal hoppings: -1.8e-05
  second-neighbour hopping 0.10 eV: 1e-07
  level shift 0.30 eV: -2.8e-03
  incidence at about 60 degrees, 0.20 eV: -2.7e-02
second hopping t2 at that angle = 2.5268 eV
T_eff at that angle = 0.94568
every check passed
```
